# The Koutecky-Levich equation: separating kinetics from mass transport at a rotating disk

The current at a rotating disk depends on two rates in series: supply of reactant by the moving liquid and its conversion at the surface. For a first-order irreversible reaction the two add as reciprocals,

$$\frac1i=\frac1{i_K}+\frac1{B\,\omega^{1/2}},$$

so a plot of $1/i$ against $\omega^{-1/2}$ is a straight line whose intercept holds the kinetics and whose slope holds the transport. The derivation below starts from the flow, adds the surface reaction, and then adds a permeable layer on the electrode. The numerical example treats oxygen reduction on a glassy carbon film carried by a wafer coupon in an alkaline cleaning solution.

## Premises and conventions

1. The disk rotates at angular velocity $\omega$ in rad/s. For $f$ revolutions per second, $\omega=2\pi f$.
2. The flow is the steady laminar von Kármán flow of an incompressible liquid of kinematic viscosity $\nu$ above a large rotating plane. Edge effects are left out.
3. The reactant is uncharged and dilute, with constant diffusion coefficient $D$ and bulk concentration $c^*$. It reacts at the electrode and nowhere else.
4. Throughout the region where the concentration varies, the velocity normal to the disk is represented by its leading term in the distance $z$ from the surface.
5. The electrode potential $E$ is the same over the whole disk, and the state is steady.
6. The reaction is irreversible and first order: the molar flux consumed per unit area is $J=k(E)\,c_0$, where $c_0$ is the concentration in the liquid at the surface.
7. Each consumed molecule takes up $n$ electrons on average, and $n$ does not depend on $\omega$. With $A$ the electrode area and $F$ the Faraday constant, $i=nFAJ$. The reduction current is counted as positive.

## Step 1: the velocity near the surface

The von Kármán solution has the form

$$v_r=r\omega\,\mathcal F(\zeta),\qquad v_z=\sqrt{\nu\omega}\,\mathcal H(\zeta),\qquad \zeta=z\sqrt{\omega/\nu}.$$

There is no slip at the disk, so $\mathcal F(0)=0$. There is no flow through it, so $\mathcal H(0)=0$. Close to the surface $\mathcal F\approx a\zeta$, where $a=\mathcal F'(0)$ is a pure number fixed by the von Kármán equations, $a=$ 0.51023.

Incompressibility requires

$$\frac1r\frac{\partial(r v_r)}{\partial r}+\frac{\partial v_z}{\partial z}=0 .$$

The first term equals $2\omega\mathcal F$ and the second equals $\omega\mathcal H'$. Hence $\mathcal H'=-2\mathcal F\approx-2a\zeta$, and integration from the surface gives $\mathcal H\approx-a\zeta^2$. In the original variables,

$$v_z=-\kappa z^2,\qquad \kappa=a\,\omega^{3/2}\nu^{-1/2}.$$

The minus sign means that liquid moves toward the disk. The velocity $v_z$ does not contain $r$, which is the property used next.

## Step 2: the concentration profile

The bulk concentration, the rate constant and $v_z$ are all independent of $r$. A profile $c(z)$ therefore satisfies the transport equation and its boundary conditions, because the terms containing $\partial c/\partial r$ vanish. What remains is

$$v_z\frac{dc}{dz}=D\frac{d^2c}{dz^2}
\quad\Longrightarrow\quad
\frac{d}{dz}\left(\frac{dc}{dz}\right)=-\frac{\kappa z^2}{D}\,\frac{dc}{dz}.$$

This is a first-order equation for the gradient. With $g_0$ the gradient at $z=0$, its solution is

$$\frac{dc}{dz}=g_0\exp\left(-\frac{\kappa z^3}{3D}\right).$$

Integrating from the surface, where $c=c_0$, to the bulk, where $c=c^*$, gives

$$c^*-c_0=g_0\,\delta,\qquad
\delta=\int_0^\infty \exp\left(-\frac{\kappa z^3}{3D}\right)dz .$$

Substitute $z=(3D/\kappa)^{1/3}x$ and use $\int_0^\infty e^{-x^3}dx=\Gamma(4/3)$:

$$\delta=\left(\frac{3D}{\kappa}\right)^{1/3}\Gamma(4/3).$$

## Step 3: the mass-transfer coefficient and the Levich constant

At $z=0$ the normal velocity is zero, so the reactant reaches the surface by diffusion. The flux toward the electrode is

$$J=Dg_0=m\,(c^*-c_0),\qquad m=\frac D\delta .$$

Inserting $\delta$ and $\kappa$ and collecting powers gives

$$m=\lambda\,D^{2/3}\nu^{-1/6}\omega^{1/2},\qquad
\lambda=\frac{a^{1/3}}{3^{1/3}\,\Gamma(4/3)} .$$

The prefactor is $\lambda=$ 0.620. Since $m$ does not depend on $r$, every part of the disk receives the same flux. This is what *uniformly accessible* means.

The largest flux that transport can deliver belongs to $c_0=0$. The corresponding limiting current is

$$i_L=nFA\,m\,c^*=B\,\omega^{1/2},\qquad
B=\lambda\,nFA\,D^{2/3}\nu^{-1/6}c^* .$$

$B$ is the Levich constant for $\omega$ in rad/s.

## Step 4: coupling transport to the reaction

In the steady state nothing accumulates at the surface, so the flux supplied equals the flux consumed:

$$m\,(c^*-c_0)=k\,c_0
\quad\Longrightarrow\quad
c_0=\frac{m}{k+m}\,c^* .$$

The flux is then

$$J=k c_0=\frac{k\,m}{k+m}\,c^*,
\qquad\text{so}\qquad
\frac1J=\frac1{k c^*}+\frac1{m c^*}.$$

Dividing by $nFA$ gives the Koutecky-Levich equation:

$$\boxed{\;\frac1i=\frac1{i_K}+\frac1{B\,\omega^{1/2}},\qquad i_K=nFA\,k(E)\,c^*\;}$$

The kinetic current $i_K$ contains the bulk concentration. It is the current that would flow if the surface concentration were held at $c^*$, and the equation gives $i\to i_K$ as $\omega\to\infty$.

If $i_L$ is known, a single reading also yields the kinetic current:

$$i_K=\frac{i\,i_L}{i_L-i}.$$

## Step 5: why first order matters

Suppose instead that the rate follows $J=k\,c_0^{1/2}$. Transport still gives $c_0/c^*=1-i/i_L$. With $i_K=nFA\,k\,(c^*)^{1/2}$ the current obeys

$$i=i_K\left(1-\frac{i}{i_L}\right)^{1/2}.$$

Write $y=1/i$ and $x=1/i_L$. Squaring and dividing by $i^2i_K^2$ gives $y^2-xy=1/i_K^2$. The positive root is

$$y=\frac12\left(x+\sqrt{x^2+4/i_K^2}\right),\qquad
\frac{dy}{dx}=\frac12\left(1+\frac{x}{\sqrt{x^2+4/i_K^2}}\right).$$

The slope $dy/dx$ is $1/2$ at $x=0$ and approaches 1 at large $x$, so the plot is curved. A tangent drawn at the intercept would return twice the true Levich constant, and hence twice the true $n$. The straight line of Step 4 thus rests on premise 6.

## Step 6: a permeable layer in series

Let a uniform layer of thickness $L$ cover the electrode. Its outer face is now the no-slip surface $z=0$, so Steps 1 to 3 hold in the liquid above it. Further premises are needed for the layer:

- The reactant crosses it by one-dimensional diffusion with coefficient $D_f$, without reacting inside it.
- At the outer face the concentration in the layer is $K$ times the concentration $c_s$ in the adjacent liquid.
- At the electrode the rate is $J=k_f\,c_i$, where $c_i$ is the concentration in the layer at its inner face.

Steady diffusion without reaction makes the profile in the layer linear, so $J=D_f(Kc_s-c_i)/L$. Work outward from the electrode:

$$c_i=\frac J{k_f},\qquad
Kc_s=\frac J{k_f}+\frac{JL}{D_f},\qquad
c^*=c_s+\frac Jm .$$

Divide the middle relation by $K$, insert it in the last one, and divide by $nFA\,c^*J$:

$$\boxed{\;\frac1i=\frac1{nFA\,K k_f\,c^*}+\frac{L}{nFA\,D_f K c^*}+\frac1{B\,\omega^{1/2}}\;}$$

The layer adds the rotation-independent term $L/(nFA\,D_fKc^*)$. The slope $1/B$ is unchanged if $n$ is unchanged.

The kinetic term needs care with its convention. If the rate constant is referred to the liquid-side concentration in equilibrium with the inner face, it is $k=Kk_f$, and the first term is again $1/(nFA\,k\,c^*)$. If it is referred to the concentration inside the layer, the factor $K$ must be written out, as above.

Both of the first two terms sit in the intercept. Varying the rotation rate at one thickness therefore cannot separate them. Varying $L$ can, provided that $k_f$, $K$, $D_f$ and $n$ stay the same: the intercept is then linear in $L$, and its value at $L=0$ is the kinetic term.

## Numerical illustration: oxygen reduction on glassy carbon in alkali

A coupon cut from a wafer carries a glassy carbon film and is mounted as a rotating disk in an alkaline cleaning solution containing dissolved oxygen. The model's main reaction is

$$\mathrm{O_2+H_2O+2e^-\to HO_2^-+OH^-}.$$

The exposed area is 0.2 cm². The assumed parameters of the model are:

- oxygen concentration $c^*=$ 1.0 mol/m³
- diffusion coefficient $D=$ 2 × 10⁻⁵ cm²/s
- kinematic viscosity $\nu=$ 0.01 cm²/s

Three made-up current readings at one fixed potential are 0.170 mA, 0.280 mA and 0.357 mA, at 5, 20 and 45 revolutions per second respectively.

**Slope and intercept.** The first and third readings fix the line:

$$\frac1B=\frac{1/i_1-1/i_3}{\omega_1^{-1/2}-\omega_3^{-1/2}},\qquad
\frac1{i_K}=\frac1{i_3}-\frac{\omega_3^{-1/2}}{B}.$$

They give $B=$ 0.0386 mA s$^{1/2}$ and an intercept of 1.26 mA$^{-1}$, which means $i_K=$ 0.793 mA. At the middle rotation rate this line predicts 0.280 mA, which agrees with the second reading to the printed digits.

**Electron number.** From the definition of $B$,

$$n=\frac{B}{\lambda FA\,D^{2/3}\nu^{-1/6}c^*},$$

which gives $n=$ 2.03. Suppose a fraction $x_4$ of the oxygen follows a parallel four-electron route to hydroxide that is also irreversible and first order. Then $n=2(1-x_4)+4x_4$, so $x_4=(n-2)/2$, or 1.6 percent in this model.

**Rate constant.** From $k=i_K/(nFAc^*)$ the result is $k=$ 0.0202 cm/s at the chosen potential.

**Adding a layer.** Now let the carbon carry a permeable layer with assumed thickness $L=$ 1000 nm, diffusion coefficient $D_f=$ 2 × 10⁻⁶ cm²/s and partition ratio $K=$ 0.5. It is also assumed that $k_f$ equals the rate constant $k$ just found, and that $n$ is unchanged. The three-term equation then gives the last column of the table.

| $f$ (1/s) | $\omega$ (rad/s) | $\delta$ (µm) | $B\omega^{1/2}$ (mA) | $i$, bare (mA) | $i$, with layer (mA) |
|---|---|---|---|---|---|
| 5 | 31.4 | 36.2 | 0.216 | 0.170 | 0.103 |
| 20 | 126 | 18.1 | 0.433 | 0.280 | 0.135 |
| 45 | 283 | 12.1 | 0.649 | 0.357 | 0.151 |

With the layer the intercept becomes 5.07 mA$^{-1}$. Its reciprocal, 0.197 mA, is the current approached at infinite rotation rate. No finite rotation rate in this model lifts the coated electrode to that value.

The diffusion term of the layer alone is 2.55 mA$^{-1}$, whereas the intercept has risen by 3.81 mA$^{-1}$. The difference comes from the factor $K$ in the kinetic term. Assigning the whole rise to diffusion through the layer would overstate $L/(D_fK)$ by a factor of 1.49.